**Question.** Electrons in lightly doped n-type GaAs have an effective mass of about 0.067 electron masses, and the longitudinal optical (LO) phonon has an energy of about 36 meV. At what magnetic field does the fundamental magnetophonon resonance occur, how does this field scale with the material parameters, and how many digits of the estimate can be trusted?

**Answer.** The resonance occurs when an electron can pass between the edges of two Landau levels by absorbing or emitting one LO phonon. The estimate needs the level spacing, the reason why level edges matter, and the size of what a simple band model omits.

### The level spacing

Let the field $B$ point along $z$, and let the electron have charge $-e$ and an isotropic, parabolic band of mass $m$. With the vector potential $\mathbf A=(0,Bx,0)$, the Hamiltonian is

$$H=\frac{p_x^2+(p_y+eBx)^2+p_z^2}{2m}.$$

It does not contain $y$ or $z$, so the wavefunction can be taken as $e^{i(k_yy+k_zz)}\phi(x)$. The middle term becomes

$$\frac{(\hbar k_y+eBx)^2}{2m}=\frac{m\omega_c^2}{2}(x-x_0)^2,\qquad \omega_c=\frac{eB}{m},\quad x_0=-\frac{\hbar k_y}{eB}.$$

This is a harmonic oscillator centred at $x_0$. The energies are

$$E=E_n+\frac{\hbar^2k_z^2}{2m},\qquad E_n=\left(n+\tfrac12\right)\hbar\omega_c,\quad n=0,1,2,\dots$$

They do not depend on $k_y$. Spin is left out: if scattering conserves it and the spin splitting is the same in every level, it cancels from the energy differences.

### Why the edges produce a resonance

Motion along the field remains free, so each level has a one-dimensional density of states. From $k_z=\sqrt{2m(E-E_n)}/\hbar$,

$$\frac{dk_z}{dE}=\frac{1}{\hbar}\sqrt{\frac{m}{2}}\,\frac{1}{\sqrt{E-E_n}}.$$

There are $eB/(2\pi\hbar)$ orbits per unit area and spin, so the total density of states is

$$D(E)\propto B\sum_n\frac{1}{\sqrt{E-E_n}},$$

where the sum runs over levels with $E_n<E$. If the phonon matrix element is treated as constant, the absorption rate per carrier is proportional to

$$R(B)=\frac{\int e^{-E/k_BT}D(E)\,D(E+\hbar\omega_{LO})\,dE}{\int e^{-E/k_BT}D(E)\,dE}.$$

Consider a jump from level $n$ to level $n+N$. Let $u=E-E_n$ and let $\delta=N\hbar\omega_c-\hbar\omega_{LO}$ be the mismatch. For $\delta<0$ this pair contributes

$$\int_0^\infty\frac{e^{-u/k_BT}}{\sqrt{u(u+|\delta|)}}\,du\approx\ln\frac{k_BT}{|\delta|}+\text{a constant}.$$

The logarithm arises because the integrand is close to $1/u$ between $|\delta|$ and $k_BT$. For $\delta>0$ the integration starts at $u=\delta$. The substitution $u=v+\delta$ gives the same integral times $e^{-\delta/k_BT}$. The rate therefore peaks at $\delta=0$, and level broadening keeps the peak finite. Emission connects the same edges in reverse and has the same resonance condition.

The resistance responds because a phonon changes $k_y$ and so moves the orbit centre $x_0$. When $\omega_c\tau\gg1$, with $\tau$ the scattering time, such jumps carry the current across the field. More scattering then raises the transverse conductivity $\sigma_{xx}$. Since $|\sigma_{xy}|\approx n_ee/B$ is much larger, with $n_e$ the electron density, $\rho_{xx}\approx\sigma_{xx}/\sigma_{xy}^2$ rises as well. The constant matrix element serves to locate the resonance, not to predict its amplitude.

### The field and its scaling

Setting $\delta=0$ gives

$$N\hbar\frac{eB_N}{m}=\hbar\omega_{LO}\quad\Longrightarrow\quad B_N=\frac{m\,\omega_{LO}}{Ne}.$$

For a mass of 0.067 electron masses, $\hbar e/m=1.728$ meV/T. The fundamental, $N=1$, is at

$$B_1=\frac{36\ \text{meV}}{1.728\ \text{meV/T}}=20.8\ \text{T},$$

or $8.86\times10^{-5}$ atomic units of magnetic field. The next two resonances are at 10.4 T and 6.9 T. Because $1/B_N=Ne/(m\omega_{LO})$, the series is evenly spaced in $1/B$.

The field is proportional to both the mass and the phonon energy. Small relative errors in these inputs therefore add:

$$\frac{\Delta B_1}{B_1}\approx\frac{\Delta m}{m}+\frac{\Delta(\hbar\omega_{LO})}{\hbar\omega_{LO}}.$$

An error of 1 meV in the phonon energy moves $B_1$ by 0.6 T. An error of 0.001 electron masses moves it by 0.3 T.

To see whether the smooth part of the rate displaces the peaks, $R(B)$ was integrated numerically at 300 K. Each inverse square root was replaced by the real part of $1/\sqrt{E-E_n+i\Gamma}$, and the field was scanned in steps of 0.25 % of $B_N$. For $\Gamma=0.3$ meV, the maxima for $N=1,2,3$ fall at 20.83, 10.42 and 6.94 T, which agree with the formula to within the scan step.

### The band is not quite parabolic

At resonance the electron reaches energies that are not negligible beside the band gap $E_g$, roughly 1.42 eV at room temperature. A simple model couples an s-like conduction band at energy zero to three p-like bands at $-E_g$. It omits spin-orbit splitting, more distant bands and the small free-electron kinetic term. With $\boldsymbol\pi=\mathbf p+e\mathbf A$, a coupling constant $P$, and amplitudes $s$ and $c_j$,

$$Es=P\sum_j\pi_jc_j,\qquad (E+E_g)c_j=P\pi_js.$$

Eliminating $c_j$ gives $E(E+E_g)s=P^2\pi^2s$. At zero field and small energy this must reduce to $E=p^2/2m$, so $P^2=E_g/2m$. Division by $E_g$ then gives, at $k_z=0$,

$$E\left(1+\frac{E}{E_g}\right)=\varepsilon_n,\qquad\varepsilon_n=\left(n+\tfrac12\right)\hbar\omega_c.$$

Here $m$, and hence $\omega_c$, refers to the band edge. The value 0.067 is the low-temperature band-edge mass. In this model $m=E_g/2P^2$, so at fixed $P$ the fall of the gap from about 1.52 eV at low temperature to 1.42 eV would lower the mass to about 0.063 and the fundamental field by about 1.4 T. The numbers below keep 0.067 as the stated input. To second order in $\varepsilon_n$, $E\approx\varepsilon_n-\varepsilon_n^2/E_g$. For a transition from level 0 to level $N$,

$$\varepsilon_N^2-\varepsilon_0^2=(\hbar\omega_c)^2\left[\left(N+\tfrac12\right)^2-\tfrac14\right]=N(N+1)(\hbar\omega_c)^2.$$

The resonance condition is therefore

$$\hbar\omega_{LO}\approx N\hbar\omega_c-\frac{N(N+1)(\hbar\omega_c)^2}{E_g}.$$

In the small last term, $\hbar\omega_c$ may be replaced by $\hbar\omega_{LO}/N$. This gives

$$B_N\approx\frac{m\omega_{LO}}{Ne}\left[1+\frac{N+1}{N}\frac{\hbar\omega_{LO}}{E_g}\right].$$

For $N=1$ the increase is $2\times36/1420=5.1\,\%$. Solving the unexpanded condition numerically gives 5.2 %, which puts the fundamental at 21.9 T. The same solution gives 10.8 T for $N=2$ and 7.2 T for $N=3$. For transitions from level 0, the relative increase tends to $\hbar\omega_{LO}/E_g$, or 2.5 %, at large $N$. At room temperature, however, higher levels are also occupied at these lower fields. For a transition from level $n$ to level $n+N$, the factor $N+1$ becomes $N+2n+1$, so the thermally averaged increase is larger than this limit. With these nonparabolic levels in $R(B)$, at 300 K and $\Gamma\approx1.1$ meV, the maxima fall near 22.2, 11.05 and 7.35 T. A mass inferred with the parabolic formula therefore exceeds the band-edge mass by an amount that depends on both the order and the temperature.

### The phonon also changes the levels

The lattice that scatters the electron also shifts its energy. Let $\varepsilon_\infty$ and $\varepsilon_s$ be the high-frequency and static dielectric constants. The lattice part of the static interaction between two electrons has the Fourier component $-e^2(1/\varepsilon_\infty-1/\varepsilon_s)/(\varepsilon_0Vq^2)$ in a volume $V$. Exchange of one phonon gives $-2|V_q|^2/\hbar\omega_{LO}$, since either electron may emit it. Equating the two,

$$|V_q|^2=\frac{\hbar\omega_{LO}e^2}{2\varepsilon_0Vq^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)=\frac{4\pi\alpha(\hbar\omega_{LO})^2r}{Vq^2},$$

$$r=\sqrt{\frac{\hbar}{2m\omega_{LO}}},\qquad \alpha=\frac{e^2}{4\pi\varepsilon_0}\,\frac{1/\varepsilon_\infty-1/\varepsilon_s}{2r\hbar\omega_{LO}}.$$

With rough values $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$, $r=3.97$ nm and the Fröhlich constant is $\alpha=0.072$.

First take a slow electron without a field, at zero temperature. Measure energies in $\hbar\omega_{LO}$ and wavevectors in $1/r$. Second-order perturbation theory gives

$$\Delta E(k)=-\frac{\alpha}{2\pi^2}\int\frac{d^3q}{q^2(1+q^2-2\mathbf k\cdot\mathbf q)}.$$

Expand to order $k^2$. The linear term vanishes on angular averaging, and the squared cosine averages to $1/3$:

$$\Delta E=-\frac{2\alpha}{\pi}\left[\int_0^\infty\frac{dq}{1+q^2}+\frac{4k^2}{3}\int_0^\infty\frac{q^2\,dq}{(1+q^2)^3}\right]=-\alpha-\frac{\alpha k^2}{6}.$$

The two integrals are $\pi/2$ and $\pi/16$. The kinetic energy $k^2$ becomes $k^2(1-\alpha/6)$, so the mass grows by the fraction $\alpha/6=1.2\,\%$. A mass measured at low frequency already contains this growth, and it should not be added again.

At the fundamental resonance this expansion fails, because level 1 coincides with level 0 plus one phonon. Let the coupled state lie $\Delta$ below that threshold, again in units of $\hbar\omega_{LO}$. The in-plane overlap of the two levels follows from $\phi_1=\sqrt2\,s\,\phi_0$, where $s=(x-x_0)/\ell$ and $\ell=\sqrt{\hbar/eB}$. By symmetry about the field direction, the in-plane wavevector may be taken along $x$. The Gaussian integral $\int\phi_0\phi_1e^{iq_\perp(x-x_0)}dx$ then has magnitude $(q_\perp\ell/\sqrt2)\,e^{-q_\perp^2\ell^2/4}$. Its square is $\tfrac12q_\perp^2\ell^2e^{-q_\perp^2\ell^2/2}$. At resonance $\ell^2=2r^2$, so in the present units this is $q_\perp^2e^{-q_\perp^2}$. Keeping this resonant process alone,

$$\Delta=\frac{\alpha}{\pi}\int_0^\infty dq_\perp\,q_\perp^3e^{-q_\perp^2}\int_{-\infty}^{\infty}\frac{dq_z}{(q_\perp^2+q_z^2)(q_z^2+\Delta)}.$$

By partial fractions the inner integral is $\pi/[q_\perp\sqrt\Delta(q_\perp+\sqrt\Delta)]$, and therefore

$$\Delta=\frac{\alpha}{\sqrt\Delta}\int_0^\infty\frac{q^2e^{-q^2}}{q+\sqrt\Delta}\,dq.$$

For very weak coupling, $\sqrt\Delta$ can be dropped beside $q$. The integral is then $1/2$, and $\Delta\approx(\alpha/2)^{2/3}$. This power exceeds the linear effect on the mass when $\alpha$ is small. For GaAs the full equation, solved numerically, gives $\Delta=0.086$, or 3.1 meV. Divided by 1.728 meV/T, that is equivalent to 1.8 T. Including the non-resonant levels and the shift of level 0 lowers $\Delta$ by about a tenth, to roughly 2.8 meV, so only the size of this number is meaningful. It measures how strongly the levels are disturbed at zero temperature; it is not a predicted shift of the room-temperature resistance peak.

### A real sample at room temperature

Take a rough typical mobility of $\mu=8000$ cm²/Vs for lightly doped GaAs at 300 K. Then $\tau=m\mu/e=0.305$ ps and $\omega_c\tau=\mu B_1\approx17$, so the orbits are well formed. The collision width is $\hbar/\tau=2.2$ meV. Using half of it as $\Gamma$ puts the fundamental peak of $R(B)$ at 20.9 T, one scan step above the unbroadened field. The resistance contains further smooth factors of $B$, which can displace a broad maximum or hide a weak one, so the smooth background should be removed before resonance fields are read from data. If the same scattering time holds at every field, $\omega_c\tau\approx17/N$. The resonances therefore weaken quickly with increasing order and are lost well before $N$ reaches 17.

At 300 K, $k_BT=25.9$ meV and the mean phonon number is $1/(e^{36/25.9}-1)\approx0.33$, so phonons are available for absorption. In the parabolic model a fraction $1-e^{-36/25.9}\approx75\,\%$ of the carriers is in the lowest level. That level has a thermal capacity

$$\frac{2}{2\pi\ell^2}\sqrt{\frac{mk_BT}{2\pi\hbar^2}}\approx6\times10^{17}\ \text{cm}^{-3},$$

with $\ell=5.6$ nm. A density of $10^{15}$ cm⁻³ is far below this, which justifies Boltzmann statistics. A channel doped near $10^{18}$ cm⁻³ would not satisfy that condition. On cooling from 300 K, weaker phonon scattering also sharpens the levels, so the oscillations can at first stand out more clearly. At low temperature the phonon number falls as $e^{-\hbar\omega_{LO}/k_BT}$ and the resonance in thermal scattering fades.

For the stated inputs, the fundamental field is therefore about 21 T. At fixed band-edge mass, nonparabolicity raises the estimate by 1 to 1.5 T, while the smaller band-edge mass at room temperature lowers it by up to a similar amount. The resonant phonon coupling leaves a further uncertainty that may be of similar size. Only one digit can therefore be trusted, in the sense that the field is roughly 20 T; the second digit is uncertain by one or two units.

Numerical values quoted here were computed with a short program.
